# Low-field dielectric strength of independent dopant-vacancy dipoles: verification in Python

```python
# Result under test: the relaxation strength of independent dopant-vacancy pairs,
#     strength = N p^2 / (3 eps0 kB T),
# N: bound pairs per volume, p: moment coupling to the macroscopic field,
# T: temperature. The pairs sit in a cubic crystal, in a weak field, and
# their orientations are in equilibrium. SI units inside, engineering units printed.
# Example: a divalent dopant and an oxygen vacancy in a fluorite oxide.
import itertools
import numpy as np
from scipy.constants import e, k, epsilon_0, c
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import erfc

# Rough, round inputs in the regime of lightly calcium-doped ceria
lattice = 0.54e-9
host_eps = 25.0
dopant_fraction = 1e-3
temperature = 500.0
field = 1e5
binding = 0.7 * e
shell_excess = 0.3 * e
breakdown = 1e7
charge = 2 * e

corners = np.array(list(itertools.product([-1, 1], repeat=3)), float)
sites = corners * lattice / 4
moments = charge * sites
distance = np.linalg.norm(sites[0])
p = charge * distance
density = 4 * dopant_fraction / lattice**3


def strength(n, moment, temp):
    return n * moment**2 / (3 * epsilon_0 * k * temp)


def mean_moment(states, applied, temp, energies=0.0):
    exponent = (states @ applied - energies) / (k * temp)
    weights = np.exp(exponent - exponent.max())
    return weights @ states / weights.sum()


def response(states, direction, temp, energies=0.0):
    """Slope of the mean moment vector with field, by central difference."""
    unit = np.array(direction, float)
    unit /= np.linalg.norm(unit)
    step = 1e5
    plus = mean_moment(states, step * unit, temp, energies)
    minus = mean_moment(states, -step * unit, temp, energies)
    return (plus - minus) / (2 * step), unit


# Main result against explicit Boltzmann sums, for several field directions
main = strength(density, p, temperature)
for direction in ([1, 0, 0], [1, 1, 0], [1, 1, 1], [0.3, -0.8, 0.5]):
    slope, unit = response(moments, direction, temperature)
    assert np.allclose(density * slope / epsilon_0, main * unit,
                       rtol=1e-5, atol=1e-6 * main)

# Powers of temperature and moment, read from the Boltzmann sums
base = response(moments, [1, 0, 0], temperature)[0][0]
hot = response(moments, [1, 0, 0], 2 * temperature)[0][0]
long = response(2 * moments, [1, 0, 0], temperature)[0][0]
power_T = np.log2(hot / base)
power_p = np.log2(long / base)
assert abs(power_T + 1) < 1e-5 and abs(power_p - 2) < 1e-5

# Cubic symmetry gives the factor 1/3: a pair with one axis behaves otherwise
axis_states = p * np.array([[0, 0, 1.0], [0, 0, -1.0]])
along = response(axis_states, [0, 0, 1], temperature)[0][2]
across = response(axis_states, [1, 0, 0], temperature)[0][0]
assert abs(along / base - 3) < 1e-4 and abs(across) < 1e-9 * base

# Proportionality to density: joint states of two dipoles, free and coupled
first = np.repeat(moments, 8, axis=0)
second = np.tile(moments, (8, 1))
alignment = np.sum(first * second, axis=1) / p**2


def two_dipole_ratio(coupling_in_kT):
    energies = -coupling_in_kT * k * temperature * alignment
    return response(first + second, [1, 0, 0], temperature, energies)[0][0] / base


free_ratio = two_dipole_ratio(0.0)
coupled_ratio = two_dipole_ratio(0.5)
assert abs(free_ratio - 2) < 1e-5 and coupled_ratio > 2.1


# Charge pair immersed in a dielectric between shorted plates (grid units):
# the plate charge times the plate distance must equal the bare moment.
def plate_moment(eps):
    nx, nz = 6, 13
    ring = -2 * np.eye(nx) + np.roll(np.eye(nx), 1, 0) + np.roll(np.eye(nx), -1, 0)
    line = -2 * np.eye(nz) + np.eye(nz, k=1) + np.eye(nz, k=-1)
    ix, iz = np.eye(nx), np.eye(nz)
    laplace = (np.kron(np.kron(ring, ix), iz) + np.kron(np.kron(ix, ring), iz)
               + np.kron(np.kron(ix, ix), line))
    source = np.zeros((nx, nx, nz))
    source[2, 3, 8] = 2.0
    source[3, 3, 5] = -2.0
    potential = np.linalg.solve(eps * laplace, -source.ravel())
    top_charge = -eps * potential.reshape(nx, nx, nz)[:, :, -1].sum()
    return -top_charge * (nz + 1)


plate_vacuum, plate_host = plate_moment(1.0), plate_moment(host_eps)
assert abs(plate_vacuum - 6) < 1e-8 and abs(plate_host - 6) < 1e-8

# Saturation along a cube axis
y_break = p * breakdown / (np.sqrt(3) * k * temperature)
axis_mean = mean_moment(moments, np.array([breakdown, 0, 0]), temperature)[0]
exact_loss = 1 - axis_mean / (base * breakdown)
assert abs(axis_mean / (p / np.sqrt(3) * np.tanh(y_break)) - 1) < 1e-10
assert abs(exact_loss / (y_break**2 / 3) - 1) < 0.01


def one_percent(applied):
    value = mean_moment(moments, np.array([applied, 0, 0]), temperature)[0]
    return value / (base * applied) - 0.99


field_one_percent = brentq(one_percent, 1e6, 1e9)
estimate = np.sqrt(0.03) * np.sqrt(3) * k * temperature / p
assert abs(field_one_percent / estimate - 1) < 0.01

# Field of the other dipoles of a cubic lattice at zero macroscopic field:
# Ewald sum for unit moment and unit cell volume, Gaussian units
split = 2.0
grid = np.array([n for n in itertools.product(range(-6, 7), repeat=3) if any(n)], float)
r2 = np.sum(grid**2, axis=1)
r = np.sqrt(r2)
gauss = 2 * split / np.sqrt(np.pi) * np.exp(-split**2 * r2) / r2
b_term = erfc(split * r) / r**3 + gauss
c_term = 3 * erfc(split * r) / r**5 + gauss * (2 * split**2 + 3 / r2)
near = np.sum(-b_term + grid[:, 2]**2 * c_term)
far = -4 * np.pi * np.sum(grid[:, 2]**2 / r2 * np.exp(-np.pi**2 * r2 / split**2))
lattice_field = near + far + 4 * split**3 / (3 * np.sqrt(np.pi))
assert abs(lattice_field - 4 * np.pi / 3) < 1e-8
interaction_gain = 1 / (1 - main / (3 * host_eps)) - 1
# The same gain from iterating field -> polarization -> field
polarization_ratio = 0.0
for _ in range(50):
    polarization_ratio = main * (1 + lattice_field / (4 * np.pi)
                                 * polarization_ratio / host_eps)
assert abs(polarization_ratio / main - 1 - interaction_gain) < 1e-10


# Field inside an empty spherical cavity, by radial integration of the potential
def radial(eps):
    return lambda rad, s: [s[1] / (eps * rad**2), 2 * eps * s[0]]


inside = solve_ivp(radial(1.0), (0.01, 1), [0.01, 1e-4], rtol=1e-10, atol=1e-13)
outside = solve_ivp(radial(host_eps), (1, 200), inside.y[:, -1], rtol=1e-10, atol=1e-12)
cavity_numeric = 200 / outside.y[0, -1]
cavity = 3 * host_eps / (2 * host_eps + 1)
assert abs(cavity_numeric / cavity - 1) < 1e-5


# Dissociation: dilute mass action against a grand-canonical site calculation
def free_fraction(temp):
    constant = 4 * dopant_fraction * np.exp(binding / (k * temp))
    return 2 / (1 + np.sqrt(1 + 4 * constant))


def free_fraction_sites(temp):
    boost = 8 * np.exp(binding / (k * temp))
    x = dopant_fraction

    def excess(log_activity):
        act = np.exp(log_activity)
        paired = boost * act / (1 + boost * act)
        return paired + (2 - 8 * x) * act / (1 + act) / x - 1

    act = np.exp(brentq(excess, -60, 0, xtol=1e-13))
    return 1 / (1 + boost * act)


temperatures = [400.0, 500.0, 600.0, 800.0, 1000.0]
for temp in temperatures:
    assert abs(free_fraction(temp) / free_fraction_sites(temp) - 1) < 0.01
unbound = free_fraction(temperature)

# Next anion shell: thermal mean of the squared moment
odd = np.array(list(itertools.product([-3, -1, 1, 3], repeat=3)), float)
norm2 = np.sum(odd**2, axis=1)
keep = (norm2 == 3) | (norm2 == 11)
two_shells = charge * odd[keep] * lattice / 4
shell_energy = np.where(norm2[keep] == 11, shell_excess, 0.0)
shell_numeric = response(two_shells, [1, 0, 0], temperature, shell_energy)[0][0] / base
factor = np.exp(-shell_excess / (k * temperature))
shell_gain = (1 + 11 * factor) / (1 + 3 * factor)
assert abs(shell_numeric / shell_gain - 1) < 1e-5


# Hopping of the bound vacancy along cube edges, unit jump rate
def rate_matrix(applied):
    rates = np.zeros((8, 8))
    for i in range(8):
        for j in range(8):
            if np.sum(corners[i] != corners[j]) == 1:
                bias = (moments[i, 0] - moments[j, 0]) * applied / (2 * k * temperature)
                rates[i, j] = np.exp(bias)
    return rates - np.diag(rates.sum(axis=0))


relaxation_rate = 2.0
still = rate_matrix(0.0)
assert np.allclose(still @ corners, -relaxation_rate * corners)
drive = rate_matrix(field) @ np.full(8, 1 / 8)
change = np.linalg.solve(1j * relaxation_rate * np.eye(8) - still, drive)
dipole_loss = -density * (moments[:, 0] @ change).imag / (field * epsilon_0)
assert abs(dipole_loss / (main / 2) - 1) < 1e-4

# Conduction loss of free vacancies with the same jump rate, at the same frequency
jump = lattice / 2
half_bias = charge * jump * field / (2 * k * temperature)
drift = jump * (np.exp(half_bias) - np.exp(-half_bias))
conductivity = density * unbound * charge * drift / field
conduction_loss = conductivity / (relaxation_rate * epsilon_0)
loss_ratio = 4 * unbound / (1 - unbound)
assert abs(conduction_loss / (dipole_loss * (1 - unbound)) / loss_ratio - 1) < 1e-4

close_dopant = 1 - (1 - dopant_fraction)**12
polarization = epsilon_0 * main * field

print(f"lattice constant: {lattice*1e9:.2f} nm")
print(f"host relative permittivity: {host_eps:.0f}")
print(f"dopants per cation site: {dopant_fraction:.4f}")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kB T: {k*temperature/e:.5f} eV")
print(f"applied field: {field*1e-8:.4f} MV/cm")
print(f"binding energy: {binding/e:.2f} eV")
print(f"next-shell excess energy: {shell_excess/e:.2f} eV")
print(f"rough breakdown field: {breakdown*1e-8:.2f} MV/cm")
print(f"dopant-vacancy distance: {distance*1e9:.4f} nm")
print(f"pair moment: {p/e*1e9:.4f} e nm = {p*c/1e-21:.2f} debye")
print(f"pair density, all bound: {density*1e-6:.4e} cm^-3")
print(f"relaxation strength, formula: {main:.4f} (dimensionless)")
print(f"relaxation strength, Boltzmann sum: {density*base/epsilon_0:.4f} (dimensionless)")
print(f"strength / host permittivity: {100*main/host_eps:.2f} %")
print(f"dipole polarization: {polarization*100:.3e} uC/cm2")
print(f"p E / kB T at applied field: {p*field/(k*temperature):.3e}")
print(f"power of T from sums: {power_T:.4f}")
print(f"power of moment from sums: {power_p:.4f}")
print(f"two free dipoles / one: {free_ratio:.4f}")
print(f"two dipoles coupled by 0.5 kB T / one: {coupled_ratio:.4f}")
print(f"single-axis pair, response along axis / cubic: {along/base:.4f}")
print(f"plate-test moment, vacuum and host: {plate_vacuum:.4f}, {plate_host:.4f} grid units")
print("table: T (K), strength all bound, unbound (%), strength of bound pairs (first shell only, free charges non-interacting)")
for temp in temperatures:
    full, loose = strength(density, p, temp), free_fraction(temp)
    print(f"  {temp:.0f}  {full:.4f}  {100*loose:.3f}  {full*(1-loose):.4f}")
print(f"strength loss at breakdown field: {100*exact_loss:.3f} %")
print(f"field for 1 % strength loss: {field_one_percent*1e-8:.3f} MV/cm")
print(f"mean-field gain from other dipoles, close-pair correlations left out: {100*interaction_gain:.2f} %")
print(f"dopants with a dopant on a nearest cation site: {100*close_dopant:.2f} %")
print(f"empty-cavity factor on moment: {cavity:.4f}")
print(f"empty-cavity factor on strength: {cavity**2:.3f}")
print(f"strength with empty cavity: {main*cavity**2:.3f} (dimensionless)")
print(f"gain from next-shell occupation: {100*(shell_gain-1):.2f} %")
print(f"conduction loss / dipole loss at peak: {100*loss_ratio:.2f} %")
print("no test failed")
```

Output:

```
lattice constant: 0.54 nm
host relative permittivity: 25
dopants per cation site: 0.0010
temperature: 500 K
thermal energy kB T: 0.04309 eV
applied field: 0.0010 MV/cm
binding energy: 0.70 eV
next-shell excess energy: 0.30 eV
rough breakdown field: 0.10 MV/cm
dopant-vacancy distance: 0.2338 nm
pair moment: 0.4677 e nm = 22.46 debye
pair density, all bound: 2.5403e+19 cm^-3
relaxation strength, formula: 0.7777 (dimensionless)
relaxation strength, Boltzmann sum: 0.7777 (dimensionless)
strength / host permittivity: 3.11 %
dipole polarization: 6.886e-05 uC/cm2
p E / kB T at applied field: 1.085e-03
power of T from sums: -1.0000
power of moment from sums: 2.0000
two free dipoles / one: 2.0000
two dipoles coupled by 0.5 kB T / one: 2.3303
single-axis pair, response along axis / cubic: 3.0000
plate-test moment, vacuum and host: 6.0000, 6.0000 grid units
table: T (K), strength all bound, unbound (%), strength of bound pairs (first shell only, free charges non-interacting)
  400  0.9722  0.062  0.9716
  500  0.7777  0.468  0.7741
  600  0.6481  1.800  0.6364
  800  0.4861  9.390  0.4404
  1000  0.3889  23.774  0.2964
strength loss at breakdown field: 0.131 %
field for 1 % strength loss: 0.278 MV/cm
mean-field gain from other dipoles, close-pair correlations left out: 1.05 %
dopants with a dopant on a nearest cation site: 1.19 %
empty-cavity factor on moment: 1.4706
empty-cavity factor on strength: 2.163
strength with empty cavity: 1.682 (dimensionless)
gain from next-shell occupation: 0.76 %
conduction loss / dipole loss at peak: 1.88 %
no test failed
```
